Does a higher drain current under strain mean a higher mobility?

**Question**

I am working through a model of a strained monolayer MoS2 transistor: n-type, 300 K, channel width W = 10 μm, length L = 5 μm, on 10 nm of HfO2. The drain voltage is 10 mV. At a gate voltage of 0.8 V the current is 0.401 μA without strain and 0.446 μA under 1% uniaxial tension. The linear-regime formula is

I = (W/L) q μ n V_D

with μ the mobility and n the electron density per area. W, L, V_D and the gate voltage are the same in both readings. May I conclude that strain has raised the mobility by 11%, from 30 to 33.3 cm²/Vs? If not, what would I have to measure?

**Answer**

You may not conclude that yet. Holding the gate voltage fixed does not hold n fixed. Dividing the strained current by the unstrained one gives

I_s/I_0 = (μ_s/μ_0)(n_s/n_0)

Your two readings fix this product at 1.11 and say nothing about how it divides between the factors. Strain can change n by moving the conduction band edge, and the size of that effect follows from electrostatics.

**How the gate sets the density**

Measure energies from the channel Fermi level, E_F = 0, and let F = E_F − E_C, where E_C is the conduction band edge. For parabolic valleys with total spin and valley degeneracy g, the number of states per area in dk is g k dk/(2π). Since E = ħ²k²/(2m) above the edge, k dk = m dE/ħ², so the density of states is constant:

D = g m/(2πħ²)

Filling these states with the Fermi function gives

n = D ∫₀^∞ dE / [1 + e^((E−F)/kT)] = D kT ln(1 + e^(F/kT))

because −kT ln(1 + e^((F−E)/kT)) is an antiderivative of the integrand. Solved for F,

F(n) = kT ln(e^(n/(D kT)) − 1)

Next, compare vacuum levels on the two sides of the oxide. With electron affinity χ, the vacuum level at the channel is E_C + χ = −F + χ. The gate Fermi level is at −qV_G, so with work function Φ_M the vacuum level at the gate is −qV_G + Φ_M. The channel carries charge −qn per area and the gate +qn. An electron therefore has the higher energy at the channel, by q²n/C, where C is the gate capacitance per area:

(−F + χ) − (−qV_G + Φ_M) = q²n/C

Rearranged,

qV_G = Φ_M − χ + F(n) + q²n/C

This neglects interface dipoles, traps and fixed charge; the last two return below.

**What a change of affinity does**

Suppose that tension raises χ by Δ and changes nothing else. The strained density n_s obeys

qV_G = Φ_M − χ − Δ + F(n_s) + q²n_s/C

Moving Δ to the left gives

q(V_G + Δ/q) = Φ_M − χ + F(n_s) + q²n_s/C

This is the unstrained equation at gate voltage V_G + Δ/q. Its right side grows steadily with n, so it has one solution, and

n_s(V_G) = n_0(V_G + δ),  δ = Δ/q

If the mobility is the same function of density as before, the current follows:

I_s(V_G) = I_0(V_G + δ)

The whole transfer curve slides towards lower gate voltage, which means that the threshold has fallen by δ. For small δ, a first-order expansion gives I_s ≈ I_0 + δ g_m, where g_m = dI_0/dV_G. Hence

ΔI/I ≈ δ g_m/I

In your model g_m/I = 2.219 per volt at 0.8 V. I assume an affinity rise of 50 meV for the 1% strain, so δ = 0.050 V and

ΔI/I ≈ 0.050 × 2.219 = 0.111

Solving the full equation gives a density of 4.17×10¹² cm⁻² before strain and 4.64×10¹² cm⁻² after it, a rise of 11.1%. This matches your whole current increase, with the mobility still at 30 cm²/Vs. The match shows that a shift can produce the rise, not that it does. It depends on the assumed 50 meV (30 meV gives 6.7%) and on the capacitance, taken here for a relative permittivity of 18 with no gap between oxide and MoS2. At the same density a permittivity of 25 gives 15%, and a 0.3 nm van der Waals gap of permittivity 1 to 2 gives 7 to 9%. With the change of W/L discussed below, 50 mV gives 9.6%, and 57 mV would be needed.

As a test of the shift rule, the strained density was also computed from a finite-difference Poisson equation with a direct sum over wavevectors. At 0.5, 0.8 and 1.2 V it agreed with the unstrained formula, evaluated 50 mV higher, to better than one part in a million.

**Two limits**

Differentiating the gate equation with respect to V_G gives

q = (dF/dn + q²/C) dn/dV_G,  dF/dn = 1/[D(1 − e^(−n/(D kT)))]

Well above threshold dF/dn tends to 1/D, and since D is much larger than C/q² here, q²/C dominates the bracket (dn/dV_G is 0.93 C/q at 0.8 V and approaches 0.977 C/q at large overdrive). Then dn/dV_G ≈ C/q and qn ≈ C(V_G − V_T), and for constant mobility

ΔI/I ≈ δ/(V_G − V_T)

A given shift therefore matters less as the overdrive V_G − V_T grows.

Far below threshold n is much smaller than D kT, and q²n/C is negligible. Then n ≈ D kT e^(F/kT) with F = qV_G − Φ_M + χ, and the affinity rise multiplies the density by e^(Δ/kT). With kT = 25.85 meV this factor is 6.9. A sevenfold current in that region can thus appear with no change of mobility. The full factor needs n below about 10⁹ cm⁻² (it is 5.7 at 10¹⁰ and 3.1 at 10¹¹). Traps that move with the band edge flatten the subthreshold slope and reduce it, to 5.8 for 10¹² and 2.6 for 10¹³ cm⁻² eV⁻¹.

**Separating the two causes**

A mobility change multiplies the curve, while a threshold change slides it. One gate voltage cannot tell these apart, but two can, if the mobility does not depend on density, contact resistance is negligible or removed, and both readings lie well above threshold. There

I ≈ S(V_G − V_T),  S = (W/L) μ C V_D

With W/L, C and V_D held fixed, the ratio of slopes is the ratio of mobilities. Two readings I₁ and I₂ at V₁ and V₂ give

S = (I₂ − I₁)/(V₂ − V₁),  V_T = V₁ − I₁/S

Take 1.2 V as the second gate voltage. The unstrained current there is 0.763 μA, so

S = (0.7630 − 0.4011)/0.4 = 0.905 μA/V
V_T = 0.8 − 0.4011/0.9047 = 0.357 V

Here are three strained devices, all with 0.4457 μA at 0.8 V:

- **A, threshold shift alone.** The mobility is 30 cm²/Vs and the shift is 50 mV. The current at 1.2 V is 0.8087 μA, and the slope is (0.8087 − 0.4457)/0.4 = 0.908 μA/V. The slope ratio is 1.003, and the line gives a threshold fall of 48 mV.
- **B, mobility gain alone.** The mobility is 33.3 cm²/Vs. The current at 1.2 V is 0.8479 μA, the slope ratio is 1.111, and the threshold has not moved.
- **C, larger shift with a mobility loss.** The mobility is 28.3 cm²/Vs and the shift is 80 mV. The current at 1.2 V is 0.7886 μA, the slope ratio is 0.948, and the line gives a threshold fall of 77 mV.

In case C the current at 0.8 V rises by 11% although the mobility has fallen by 6%. Of its shift, 30 mV comes from positive charge at the interface. If strain adds ΔN positive charges per area, the net charge facing the gate is −q(n − ΔN). The last term of the gate equation becomes q²(n − ΔN)/C, which lowers the threshold by qΔN/C. With C/q = 9.95×10¹² cm⁻² per volt, 30 mV needs ΔN = 3.0×10¹¹ cm⁻².

The slopes in A and C come out 0.3% and 0.5% above the true mobility ratios. The reason is the term dF/dn: it falls as n grows, so n(V_G) steepens slightly, and a shifted curve is read on a slightly steeper part. Nearer threshold the error grows: readings at 0.4 and 0.6 V give a slope ratio of 1.04 for case A. The same term makes the slope itself, 0.905 μA/V, smaller than (W/L) μ C V_D = 0.956 μA/V, so an absolute mobility taken from S would be 28.4 instead of 30 cm²/Vs.

**When the slope also misleads**

Suppose that μ grows with density as n^p. Then I is proportional to n^(1+p), and g_m to (1 + p) n^p dn/dV_G. A pure threshold shift now raises g_m at fixed gate voltage by a factor of about (n_s/n_0)^p. For p = 0.5 and the 50 mV shift, the model gives a g_m ratio of 1.06 and a current ratio of 1.17.

The mobility at that gate voltage really is higher here, but only because there are more electrons; the law μ(n) has not changed. The useful question is whether strain changes the mobility at equal density. When the strained device is read at a gate voltage 50 mV lower, which restores the old density, the g_m ratio returns to 1.000. In an experiment this comparison needs the density of mobile electrons, for example from a Hall or a capacitance measurement, and each has a limit. A low-frequency capacitance also counts trap charge. Integrated from V_G = 0, it overestimates n at 0.8 V by 8% for 10¹² and by 45% for 10¹³ traps cm⁻² eV⁻¹, and a comparison at equal integrated charge then fakes a mobility gain of 1% and of 6 to 11%. A Hall density equals n only for one carrier type and a Hall factor of 1; with Q valleys 0.1 eV above K (see below) and a Q mobility of 0.5 to 0.2 of the K value it lies 2 to 6% below n.

**A third cause: the contacts**

If the contacts are Schottky barriers, a higher affinity can lower them too. Take a total contact resistance of 10 kΩ·μm, and suppose that all of it is thermionic and that the barrier falls by the full 50 meV. In the Boltzmann limit it then drops by the factor 6.9, to 1.4 kΩ·μm (a ballistic estimate puts such a barrier near 125 meV, where Fermi statistics give 6.7 and 1.5 kΩ·μm). Keep the channel unchanged at 49.9 kΩ per square. For L = 5 μm the two-terminal current rises by

(249.5 + 10)/(249.5 + 1.4) − 1 = 3.4%

For L = 0.1 μm the same change gives about 130%. These figures assume that the barrier follows the affinity fully. Metal contacts to MoS2 are often Fermi-level pinned, and if only a fifth of the 50 meV reaches the barrier the rises are 1.3% and 27%. The slope test is hit harder than the current: for L = 5 μm this contact change alone gives a two-terminal slope ratio of 1.10 between 0.8 and 1.2 V, which reads as a 10% mobility gain. A four-probe measurement removes this contribution. The 11% shift effect above assumes that contact resistance is negligible or has been removed.

**Is the shift large enough?**

A threshold shift should not be invoked without checking its size. Put the same channel on 300 nm of SiO2 and keep the unstrained density at 4.17×10¹² cm⁻². The gate voltage is now 58.5 V, and without traps the 50 meV affinity rise increases the current by just 0.09%. An 11% rise from threshold alone would need a shift of 6.5 V, which the band edge cannot supply directly. A change of interface charge by 4.65×10¹¹ cm⁻² could. The affinity rise can itself release such charge from traps tied to the vacuum level (see below): on this oxide they give a rise of 1.3% for 10¹² cm⁻² eV⁻¹ and about 11% for 10¹³ cm⁻² eV⁻¹. On a thick oxide, then, a threshold shift large enough to imitate a mobility gain points to charge trapped or released during bending, and it is worth checking whether the threshold returns when the strain is removed. A return does not exclude trap charge, since traps in equilibrium with the channel refill when the strain is released.

**How close the model is to a real device**

The mobility, the effective mass of 0.5 electron masses and the oxide values are rough typical figures for monolayer MoS2 on HfO2. The 50 meV affinity rise is an assumption. The optical gap falls by some tens of meV per percent of uniaxial tension, but that does not tell how far the conduction edge moves relative to vacuum.

Real interfaces break the assumption of no traps. Traps tied to the vacuum level, with density D_it per energy, hold D_it Δ fewer electrons at the same F after the affinity rise. For 10¹² cm⁻² eV⁻¹ this is 5×10¹⁰ cm⁻², which on the HfO2 gate adds 5 mV and makes the shift 55 mV instead of 50 mV. Traps that move with the band edge leave the shift at 50 mV.

Stretching along the channel lowers W/L by about 1.3% for a substrate Poisson ratio of 0.35 (1.0% if the width is held fixed), which should be corrected before small mobility changes are claimed. A 5% lower effective mass changes the density at fixed gate voltage by −0.4%, and the slightly thinner oxide changes it by +0.2% (oxide Poisson ratio 0.25, permittivity unchanged). The linear formula uses the density at the source; averaging along the channel at V_D = 10 mV lowers the current at 0.8 V by 1%, raises the extracted threshold by 5 mV and gives a rise of 11.25%. The oxide field at 1.2 V is 0.8 MV/cm, below the rough breakdown field of a few MV/cm.

None of this excludes a real mobility gain. Strain can alter scattering, for instance by moving the Q valleys relative to the K valleys that carry the current here. For six spin-degenerate Q valleys of mass 0.7, the estimated Q population is 0.2% of the K population for a separation of 0.2 eV, but 11% for 0.1 eV (about 6% if the Q band is spin-split by 70 meV). Neglecting the Q population is safe in the first case and doubtful in the second; this says nothing about scattering into Q. To claim a mobility gain, show that the four-probe conductance at equal density has risen, after correcting for geometry. The remaining values are in the numerical output below.

Computed values

```
Temperature 300 K, kT 25.85 meV
Oxide 10 nm, relative permittivity 18
Gate capacitance 1.594 uF/cm2 = 9.947e+12 e/(cm2 V)
Gate work function 4.6 eV, affinity 4.2 eV
Effective mass 0.5 m_e, spin-valley degeneracy 4
Strain 1.0 %, affinity rise 50 meV
Mobility 30 cm2/Vs, W 10 um, L 5 um
Drain voltage 10 mV, gate readings 0.8 and 1.2 V
Unstrained density at 0.8 V: 4.1723e+12 cm^-2, F -19.4 meV
Strained density at 0.8 V: 4.6366e+12 cm^-2
Unstrained current 0.4011 uA at 0.8 V, 0.7630 uA at 1.2 V
Current rise from shift alone 11.13 %
g_m/I 2.219 1/V, its inverse 0.4506 V
First-order estimate of rise 11.10 %
Error ratio, full to half shift 3.87
Current ratio far below threshold 6.92
Unstrained line: slope 0.9047 uA/V, threshold 0.3567 V
Case C extra shift 30 mV, charge 2.98e+11 cm^-2
Case A: mobility 30.00 cm2/Vs, shift 50 mV
  currents 0.4457 uA at 0.8 V, 0.8087 uA at 1.2 V
  ratio to unstrained at 1.2 V: 1.0600
  slope ratio 1.0031, true mobility ratio 1.0000
  threshold fall from line 47.8 mV
Case B: mobility 33.34 cm2/Vs, shift 0 mV
  currents 0.4457 uA at 0.8 V, 0.8479 uA at 1.2 V
  ratio to unstrained at 1.2 V: 1.1113
  slope ratio 1.1113, true mobility ratio 1.1113
  threshold fall from line -0.0 mV
Case C: mobility 28.29 cm2/Vs, shift 80 mV
  currents 0.4457 uA at 0.8 V, 0.7886 uA at 1.2 V
  ratio to unstrained at 1.2 V: 1.0336
  slope ratio 0.9476, true mobility ratio 0.9431
  threshold fall from line 76.6 mV
Mobility ~ n^0.5: g_m ratio at same V_G 1.0602
Mobility ~ n^0.5: g_m ratio at same density 1.0000
Mobility ~ n^0.5: current ratio at same V_G 1.1715
300 nm SiO2, same density: V_G 58.5 V
  rise from affinity 0.086 %
  for the 11.13 % rise: shift 6.47 V, charge 4.65e+11 cm^-2
Rise with finite drain voltage 11.25 %
Change of W/L -1.34 %
Density change from thinner oxide 0.20 %
Density change from 5 % lower mass -0.36 %
Shift with traps 1e+12 /(cm2 eV): 55.0 mV
Q/K population: 10.66 % at 0.1 eV separation, 0.22 % at 0.2 eV
Sheet resistance 49.9 kOhm, contacts 10 kOhm um
Rise from contacts alone: 3.4 % at 5 um, 133 % at 0.1 um
Oxide field at 1.2 V: 0.80 MV/cm
Direct tunnelling, log10 of upper WKB factor -16.7
```
